**Singlet and triplet cooperon in a film with spin-orbit and magnetic scattering**

**Statement**

Let σ(B) be the sheet conductivity of a thin diffusive metal film in a perpendicular field B, and let Δσ(B) = σ(B) − σ(0). The electron charge is −e with e > 0, and D is the diffusion constant. The rates 1/τᵢ, 1/τ_so and 1/τ_s belong to inelastic, spin-orbit and magnetic scattering. Each defines a field Bᵢ, B_so or B_s by

B_x = ħ/(4eDτ_x).

Then

Δσ(B) = (e²/(2π²ħ)) [ (3/2) F(B/B₂) − (1/2) F(B/B₃) ],

F(x) = ψ(1/2 + 1/x) + ln x,

B₂ = Bᵢ + (4/3)B_so + (2/3)B_s (triplet),

B₃ = Bᵢ + 2B_s (singlet),

where ψ is the digamma function. For B_so → ∞ at fixed B, Bᵢ and B_s the bracket becomes −(1/2)F(B/B₃).

**Premises**

1. An electron scatters from k to k′ on an isotropic three-dimensional Fermi surface with the amplitude
V(k′,k) = v[1 + ig(k̂′×k̂)·σ] at ordinary impurities (density nᵢ) and V = J S·σ at magnetic ones (density n_s). Here v, g and J are real, hats mark unit vectors, and σ is the vector of Pauli matrices. Any potential part of the magnetic impurities is counted in v.
2. The impurity spins S are classical vectors of fixed length and random, isotropic direction. They are static during τᵢ and unaffected by B.
3. Potential scattering dominates: with 1/τ the total elastic rate, τ/τ_so, τ/τ_s and τ/τᵢ are small. The Fermi wavelength is much shorter than the mean free path, and the correction is taken from the maximally crossed diagrams.
4. B acts on the orbital motion, not on the electron spin, and is much smaller than B_e = ħ/(4eDτ).
5. The mean free path is shorter than the film thickness t, and π²D/t² is much larger than 4eDB/ħ and the cooperon decay rates found below.

**Proof**

*Step 1: spin factor of a closed path.* Let A = V_m…V₂V₁ be the spin matrix of a sequence of scatterings. The reversed path goes from −k′ to −k at each impurity. Since (−k̂)×(−k̂′) = −k̂′×k̂, its amplitude is V(−k,−k′) = V(k′,k)†. The order is reversed too, so A_rev = A†. The interference term summed over initial and final spin is therefore

Tr(A A_rev†) = Tr(A²) = Tr[P (A⊗A)].

P = (1 + σ₁·σ₂)/2 exchanges two spins. It equals +1 on the three triplet states and −1 on the singlet.

*Step 2: decay rates.* Let N₀ be the density of states per spin and volume. Fermi's golden rule gives

1/τ₀ = (2π/ħ)N₀nᵢv²,
1/τ_so = (2π/ħ)N₀nᵢv²g²⟨|k̂′×k̂|²⟩,
1/τ_s = (2π/ħ)N₀n_sJ²S²,

and 1/τ = 1/τ₀ + 1/τ_so + 1/τ_s.

In A⊗A each impurity contributes V⊗V. Isotropy gives ⟨(k̂′×k̂)_a(k̂′×k̂)_b⟩ = (2/9)δ_ab, one third of ⟨|k̂′×k̂|²⟩ = 2/3 for each axis. Likewise ⟨S_aS_b⟩ = S²δ_ab/3. The spin-orbit term carries i² = −1, the magnetic term does not. The averaged pair-scattering rate is thus the operator

K = 1/τ₀ − σ₁·σ₂/(3τ_so) + σ₁·σ₂/(3τ_s).

The term linear in g vanishes between direction-independent pair states, because ⟨k̂⟩ = 0. At finite pair momentum q, both direction averages are parallel to q, and q×q = 0.

The pair decays at the rate by which loss exceeds this return:

Γ = 1/τ − K = (1/τ_so)(1 + σ₁·σ₂/3) + (1/τ_s)(1 − σ₁·σ₂/3).

With σ₁·σ₂ = 1 for the triplet and −3 for the singlet,

Γ_triplet = 4/(3τ_so) + 2/(3τ_s), Γ_singlet = 2/τ_s.

Spin-orbit scattering leaves the singlet undamped; magnetic scattering damps it three times as fast as the triplet.

*Step 3: cooperon.* Between scatterings the pair of retarded and advanced Green functions contributes

Π(q) = (2πN₀τ/ħ)⟨1/(1 + iτq·v_F)⟩ ≈ (2πN₀τ/ħ)(1 − Dq²τ),

where v_F is the Fermi velocity and D = v_F²τ/3. Inelastic loss replaces Dq² by Dq² + 1/τᵢ. With W = ħK/(2πN₀) and τK = 1 − τΓ, the geometric series of scatterings is, to leading order in the small quantities,

C(q) = W(1 − ΠW)⁻¹ = [ħ/(2πN₀τ²)] (Dq² + 1/τᵢ + Γ)⁻¹.

*Step 4: conductivity.* The two velocities in the crossed Kubo diagram are opposite, which gives the minus sign in

δσ_bulk = −(ħe²/2π) [∫d³k/(2π)³ v_x²|G(k)|⁴] ∫d³q/(2π)³ Tr[P C(q)].

With |G|² = 1/(ξ² + (ħ/2τ)²), where ξ is the energy from the Fermi level, the integral of |G|⁴ over ξ is 4πτ³/ħ³. The square bracket is therefore N₀(D/τ)(4πτ³/ħ³) = 4πN₀Dτ²/ħ³. Define 1/τ₂ = 1/τᵢ + Γ_triplet and 1/τ₃ = 1/τᵢ + Γ_singlet. For the pair mode uniform across the film, multiplication by t gives the sheet value

δσ = −(e²D/(πħ)) ∫d²q/(2π)² [ 3/(Dq² + 1/τ₂) − 1/(Dq² + 1/τ₃) ].

*Step 5: magnetic field.* The pair has charge −2e. Its Landau levels replace Dq² by (4eDB/ħ)(n + 1/2), with eB/(πħ) states per area in each level. Let j = 2 or 3, and B_j = ħ/(4eDτ_j), which reproduces B₂ and B₃ of the statement. Cut both spectra at Dq² = 1/τ, so that N = B_e/B levels are kept. Then

D∫d²q/(2π)² 1/(Dq² + 1/τ_j) = (1/4π) ln(1 + B_e/B_j) at B = 0,

and in the field it becomes

(1/4π) Σₙ 1/(n + 1/2 + B_j/B) = (1/4π)[ψ(N + 1/2 + B_j/B) − ψ(1/2 + B_j/B)], n = 0 … N − 1.

For large N the first ψ tends to ln(N + B_j/B) = ln[(B_e + B_j)/B]. The field value minus the zero-field value is then

(1/4π)[ln(B_j/B) − ψ(1/2 + B_j/B)] = −F(B/B_j)/(4π).

Inserting this in Step 4 gives

Δσ = (e²/(4π²ħ))[3F(B/B₂) − F(B/B₃)],

which is the stated result.

*Step 6: properties of F.* The integral forms of ψ and ln give

F(x) = ∫₀^∞ du e^(−u/x) [1/u − 1/(2 sinh(u/2))].

The bracket is positive because sinh(u/2) > u/2, so F is positive and increasing. At small u the bracket is u/24, hence F(x) ≈ x²/24 for small x. A pair mode with m half-waves across the film adds D(πm/t)² to the decay rate. By this quadratic law and premise 5 its field dependence is dropped. ∎

**Consequences**

For B_so → ∞, F(B/B₂) → 0 and

Δσ = −(1/2)(e²/(2π²ħ)) F(B/(Bᵢ + 2B_s)).

The conductivity falls with field: this is antilocalisation. Since F increases with its argument, adding magnetic impurities reduces the size of the fall. Without spin scattering B₂ = B₃ = Bᵢ, and the factor is +1.

At small B,

Δσ ≈ (e²/(2π²ħ)) (B²/48) (3/B₂² − 1/B₃²).

The initial change is negative when B₂ > √3 B₃, that is, when

(4/3)B_so > (√3 − 1)Bᵢ + (2√3 − 2/3)B_s.

**Illustration: a model gold film with a few ppm of iron**

All material parameters here are assumed, and premises 1 to 5 are taken to hold. The film has t = 30 nm, D = 50 cm²/s, τ = 0.01 ps, τᵢ = 100 ps and τ_so = 4 ps. Each ppm of iron adds 2 × 10⁹ s⁻¹ to 1/τ_s, which is proportional to n_s; the other parameters are held fixed. The iron content is 5 ppm and the field is B = 2 mT.

The mean free path √(3Dτ) = 12.2 nm is shorter than t, and π²D/t² exceeds 1/τ₂ more than a hundredfold. The characteristic fields are

Bᵢ = 0.329 mT, B_so = 8.23 mT, B_s = 0.329 mT,

B₂ = 11.5 mT, B₃ = 0.987 mT.

Hence F(B/B₂) = 0.00125 and F(B/B₃) = 0.118. With e²/(2π²ħ) = 1.23 × 10⁻⁵ S,

Δσ = 1.23 × 10⁻⁵ S × [(3/2)(0.00125) − (1/2)(0.118)] = −7.06 × 10⁻⁷ S.

Without iron, B₂ = 11.3 mT and B₃ = Bᵢ, which gives Δσ = −2.93 × 10⁻⁶ S. The iron thus reduces the antilocalisation signal at this field by a factor of 4.16. In this model the initial change of conductivity turns positive above 58.3 ppm, where B₂ = √3 B₃.